# Tunnelling distance across a band gap when the field is halved

## Problem

A semiconductor has a band gap $E_g=0.7$ eV and carries a uniform electric field of magnitude $F=2$ MV/cm. An electron at the top of the valence band tunnels into the conduction band without changing its total energy. In a band diagram, with energy drawn vertically and position horizontally, its path is a horizontal line.

(a) How long is this path?

(b) By how much does its length change when the field is halved?

The gap is the same at every position, and the region of uniform field is long enough to contain the path. The elementary charge $q$ is positive and $F$ is a magnitude, so directions are carried by the choice of axis.

## A tempting solution

The band edges tilt with slope $qF$, so a horizontal line crosses the gap over a distance

$$
d=\frac{E_g}{qF}.
$$

An energy of 0.7 eV divided by the charge $q$ is a potential of 0.7 V. For the field, $1\ \mathrm{MV}=10^6$ V and $1\ \mathrm{cm}=10^7$ nm, so that $1\ \mathrm{MV/cm}=0.1$ V/nm and $F=0.200$ V/nm. Hence

$$
d=\frac{0.7\ \mathrm{V}}{0.200\ \mathrm{V/nm}}=3.5\ \mathrm{nm}.
$$

For part (b), differentiate $d$ with respect to $F$:

$$
\frac{\mathrm{d}d}{\mathrm{d}F}=-\frac{E_g}{qF^2}=-\frac{d}{F},
\qquad
\Delta d\approx-\frac{d}{F}\,\Delta F .
$$

Halving the field means $\Delta F=-F/2$, which gives

$$
\Delta d\approx+\frac{d}{2}=+1.75\ \mathrm{nm}.
$$

The path would then grow from 3.5 nm to 5.25 nm.

## Where it fails

The answer to (a) is right, although the tilt of the bands was asserted and still has to be derived. The answer to (b) is wrong, and the band diagram shows it directly. At the halved field of 0.100 V/nm, a distance of 5.25 nm lowers the band edges by

$$
0.100\ \mathrm{eV/nm}\times5.25\ \mathrm{nm}=0.525\ \mathrm{eV}.
$$

The electron needs the conduction edge to come down by the whole gap, 0.7 eV. After 5.25 nm it is still 0.175 eV below the conduction edge, inside the gap. The proposed end point is not the end of the path.

The fault lies in using a derivative for a change that is not small. Reduce the field by a fraction $r$, so that the new field is $(1-r)F$ with $0<r<1$. The true change is

$$
\Delta d=\frac{E_g}{q(1-r)F}-\frac{E_g}{qF}
=d\left(\frac{1}{1-r}-1\right)
=\frac{r}{1-r}\,d .
$$

The derivative gives $rd$ instead. The ratio of the estimate to the true change is $1-r$, so the estimate falls short by the fraction $r$ of the true change. For a field reduction of 1 % this shortfall is 1 %. For $r=1/2$ it is one half.

## The right solution

### The path follows from the band edges

Let $x$ increase in the direction in which the electron's potential energy falls. The electrostatic potential $\phi$ then rises with $x$, because an electron has potential energy $-q\phi$. The field vector points towards $-x$, and its magnitude is $F=\mathrm{d}\phi/\mathrm{d}x$. For constant $F$ the valence edge is

$$
E_v(x)=E_v(0)-qFx .
$$

The conduction edge lies one gap higher at every position:

$$
E_c(x)=E_v(0)+E_g-qFx .
$$

Take an electron of total energy $E$. It reaches the valence edge at $x_1$, where $E_v(x_1)=E$, and the conduction edge at $x_2$, where $E_c(x_2)=E$. Written out, these conditions are

$$
E=E_v(0)-qFx_1,\qquad
E=E_v(0)+E_g-qFx_2 .
$$

Subtracting the first from the second removes both $E$ and $E_v(0)$:

$$
0=E_g-qF(x_2-x_1)
\quad\Longrightarrow\quad
d=x_2-x_1=\frac{E_g}{qF}.
$$

Between $x_1$ and $x_2$ the energy $E$ lies above the valence edge and below the conduction edge, so the electron is in the forbidden gap. Changing $E$ shifts both end points by the same amount. The distance is therefore the same for every energy whose path fits inside the uniform region.

### Numbers for both fields

At 2 MV/cm the distance is 3.5 nm, or 35 angstrom. At 1 MV/cm it is

$$
d_{1/2}=\frac{0.7\ \mathrm{V}}{0.100\ \mathrm{V/nm}}=7.0\ \mathrm{nm}.
$$

The change is

$$
\Delta d=7.0\ \mathrm{nm}-3.5\ \mathrm{nm}=+3.5\ \mathrm{nm}.
$$

**The path is 3.5 nm long, and halving the field lengthens it by 3.5 nm, to 7.0 nm.** The formula for a fractional reduction agrees: $r=1/2$ gives $\Delta d=d$.

The product $Fd$ is 0.7 V in both cases. This is a useful check on any answer to such a problem, since the potential difference along the path must equal $E_g/q$ whatever the field.

### When a path exists

If the uniform field occupies a length $L_F$, the band edges drop by $qFL_F$ across it. With flat bands outside, a complete path needs

$$
qFL_F\geq E_g,
\qquad\text{or}\qquad
L_F\geq d .
$$

A region 5 nm long drops 1.0 V at the full field and contains the 3.5 nm path. With the same length and half the field it drops 0.5 V, and no valence state lines up in energy with a conduction state. Part (b) therefore assumes a region at least 7.0 nm long.

As $F$ tends to zero, $d$ grows without limit, as it should for bands that become flat. At the other extreme, when $d$ approaches the spacing of the atoms, smooth band edges are no longer a sound description.

## What the longer path does to tunnelling

The distance is not itself a probability. To connect the two, a model of the electron's wave inside the gap is needed. Take a symmetric two-band model in which electron and hole have the same band-edge mass $m$, and consider motion along the field with no transverse momentum. Measured from the middle of the gap, the band energies are

$$
\varepsilon=\pm\sqrt{\left(\frac{E_g}{2}\right)^2+(\hbar vk)^2},
$$

where $k$ is the wave number and $v$ is a velocity to be fixed by the mass. For small $k$, the square root expands to

$$
\varepsilon\approx\frac{E_g}{2}+\frac{\hbar^2v^2k^2}{E_g}.
$$

The second term must equal $\hbar^2k^2/(2m)$, so $v^2=E_g/(2m)$.

Inside the gap the wave decays. Put $k=i\kappa$, so that $k^2=-\kappa^2$. Squaring the band energy gives

$$
\hbar^2v^2\kappa^2=\left(\frac{E_g}{2}\right)^2-\varepsilon^2
=\left(\frac{E_g}{2}+\varepsilon\right)\left(\frac{E_g}{2}-\varepsilon\right).
$$

The two factors are the heights $E-E_v$ and $E_c-E$. Inserting $v^2$ yields

$$
\kappa=\frac{1}{\hbar}\sqrt{\frac{2m\,(E-E_v)(E_c-E)}{E_g}} .
$$

It vanishes at both ends of the path and is largest at midgap.

The amplitude decays by $\exp(-\int\kappa\,\mathrm{d}x)$ and the probability by the square of this, so $T=e^{-S}$ with $S=2\int\kappa\,\mathrm{d}x$. Let $u=E-E_v(x)$. It grows from 0 to $E_g$ along the path, with $\mathrm{d}u=qF\,\mathrm{d}x$, and $E_c-E=E_g-u$. Therefore

$$
S=\frac{2\sqrt{2m}}{\hbar qF\sqrt{E_g}}
\int_0^{E_g}\sqrt{u(E_g-u)}\,\mathrm{d}u .
$$

The integrand traces a semicircle of radius $E_g/2$, whose area is $\pi E_g^2/8$. Thus

$$
S=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar qF}
=\frac{\pi}{4}\,\frac{\sqrt{2mE_g}}{\hbar}\,d .
$$

At fixed gap and mass, $S$ is proportional to $d$. Doubling the distance doubles $S$ and squares $T$.

For numbers, take $m=0.04$ free-electron masses. The mass can be expressed through the lowest energy that an electron with a parabolic band of this mass would have between infinite walls a distance $L=10$ nm apart, $E_1=\hbar^2\pi^2/(2mL^2)=0.0940$ eV, which is needed again below. Since $\sqrt{2m}/\hbar=\pi/(L\sqrt{E_1})$,

$$
S=\frac{\pi^2}{4}\,\frac{d}{L}\sqrt{\frac{E_g}{E_1}}
=2.467\times0.350\times\sqrt{\frac{0.7}{0.0940}}
\approx2.36 .
$$

This gives $T=0.095$. At half the field $S=4.71$ and $T=0.0090$, smaller by a factor of about 10.6.

The decay argument is a semiclassical one, and an exponent of 2.36 is not large, so it deserves a test. The time-dependent Schrödinger equation of the two-band model was integrated numerically while the field carried the electron from $\hbar vk=-15E_g$ to $+15E_g$. At both fields the resulting probability agreed with $e^{-S}$ to within 0.2 % of its value. This supports the formula within the model; it does not show that a real band structure has only two symmetric bands.

## When the field is not uniform

In a p–n junction, space charge makes the field vary along the path. A simple case is an abrupt junction at $x=0$ between a very heavily doped p-type source, treated as field-free, and an n side with donor density $N$ and permittivity $\epsilon$. The depleted donors are positive, so Poisson's equation reads

$$
\frac{\mathrm{d}^2\phi}{\mathrm{d}x^2}=-\frac{qN}{\epsilon}\equiv-a .
$$

With peak field $F_0$ at the junction, one integration gives $F(x)=F_0-ax$. The field reaches zero at the depletion width $W=F_0/a$. A second integration gives the rise in potential from the junction,

$$
V(x)=F_0x-\frac{a x^2}{2},
\qquad
V_{\rm tot}=V(W)=\frac{F_0^2}{2a}.
$$

To find where the potential has risen by a chosen $V$, solve the quadratic equation $ax^2/2-F_0x+V=0$. The smaller root is the one inside the depletion region:

$$
x(V)=\frac{F_0-\sqrt{F_0^2-2aV}}{a}
=W\left(1-\sqrt{1-\frac{V}{V_{\rm tot}}}\right).
$$

An electron starting at the source valence edge at $x=0$ leaves the gap where $V=E_g/q$. Take $N=1\times10^{19}$ cm$^{-3}$ and a relative permittivity of 14. The field then falls by 0.1293 MV/cm in each nanometre. For a peak of 2 MV/cm,

$$
W=\frac{2}{0.1293}\ \mathrm{nm}\approx15.47\ \mathrm{nm},
\qquad
V_{\rm tot}=\frac{0.200\times15.47}{2}\ \mathrm{V}=1.547\ \mathrm{V},
$$

and the path length is

$$
d_J=15.47\left(1-\sqrt{1-\frac{0.7}{1.547}}\right)\mathrm{nm}
\approx4.02\ \mathrm{nm}.
$$

This is 15 % longer than the uniform-field value, because the average field along the path is below its peak.

A source of finite doping also carries some field. If electrons are available at the required energies, moving the start of the path slightly into the source exchanges a weaker-field stretch at the far end for one near the peak, which shortens the path. It cannot become shorter than 3.5 nm, because no part of the junction has a field above $F_0$.

### Halving the peak field

The result now depends on what is held fixed. At unchanged doping, $V_{\rm tot}\propto F_0^2$ falls to one quarter, 0.387 V. This is less than 0.7 V, so there is no path at all. The estimate assumes full depletion up to $x=W$. At this doping the conduction electrons near that edge are degenerate, and their spread into the depletion region adds roughly 0.1 to 0.2 V to the drop, which still leaves it below 0.7 V. This leaves out any drop inside the source. A source doped only about twice as heavily as the n side can bring the total above 0.7 V, and a path then exists.

If the total drop is held at 1.547 V instead, $F_0^2/(2a)$ must stay constant. Halving $F_0$ then requires one quarter of the doping, $2.5\times10^{18}$ cm$^{-3}$. The width $W=F_0/a$ doubles while $V/V_{\rm tot}$ is unchanged, so $x(V)$ doubles. The path becomes 8.05 nm, twice the earlier length before rounding. With full depletion, the factor of two thus survives when the total drop is fixed, but not when the doping is fixed. The spread of the conduction electrons makes it approximate.

### Electrons below the source band edge

In a heavily doped p-type source the highest valence states are largely empty, and the electrons available for tunnelling start lower. In a uniform field this does not alter $d$. In the junction, an electron starting at an energy $\delta$ below the source edge first reaches the local valence edge where $V=\delta/q$, and leaves the gap where $V=(E_g+\delta)/q$. Its path is

$$
d_\delta=x\!\left(\frac{E_g+\delta}{q}\right)-x\!\left(\frac{\delta}{q}\right).
$$

For $\delta=0.10$ eV and the original doping this is 4.21 nm. The path lies farther from the junction, where the field is weaker. This holds for the field-free source assumed here. In a source of finite doping the bands can bend by an amount comparable to $\delta$ or larger, so the path may start inside the source and need not be longer.

## When the gap is not 0.7 eV

In a uniform field any shift $\Delta E_g$ of the gap changes the distance by $\Delta E_g/(qF)$. Three shifts can be sized at 2 MV/cm.

A thin semiconductor body squeezes the carriers perpendicular to the tunnelling direction. Between infinite walls 10 nm apart, and with parabolic bands, the electron's lowest energy is 0.0940 eV. A heavy hole with ten times the mass has one tenth of this, 0.0094 eV. Together they widen the gap by 0.103 eV, so that

$$
\Delta d=\frac{0.103\ \mathrm{V}}{0.200\ \mathrm{V/nm}}\approx+0.52\ \mathrm{nm}.
$$

For the same parabolic masses, walls of finite height would give a smaller shift, since the wave could spread into them. The estimate refers to the heavy-hole level. The light hole of the two-band model above is confined more strongly, so the gap between it and the electron level widens more.

Heating by 60 K, with a gap slope of $-0.30$ meV/K, changes the gap by $-0.018$ eV and the distance by $-0.09$ nm. A gap narrowing of 0.050 eV caused by heavy doping changes the distance by $-0.25$ nm.

Each of these shifts in distance doubles when the uniform field is halved at the same gap. The ratio of the two distances therefore remains 2 even when the gap is uncertain.

## Comparison with real devices

The example lies in the regime of tunnel transistors made from narrow-gap, direct III–V semiconductors. The gap, the electron mass of 0.04 and the permittivity of 14 are rough typical values for that class, not data for one compound. An n-side doping of $10^{19}$ cm$^{-3}$ suits a heavily doped tunnel diode; it is high for the channel of a tunnel transistor, which is often lightly doped or undoped. A field of 2 MV/cm is also far above what a thick layer of such a material can hold, because large currents from tunnelling or avalanche set in at much lower fields. It is therefore met only in regions some nanometres long. One assumption that real junctions break is the uniform field. In the junction treated here that moves 3.5 nm to about 4.0 nm, and confinement in a 10 nm body is an effect of similar size. In a transistor the gate also bends the bands across the body, so the actual path can be curved, and a one-dimensional distance is then an estimate. The non-uniform field and the confinement both lengthen the path, so where they act together, with the values used here, 3.5 nm is too short by about 1.2 nm. The individual values are listed in the numerical output.

## Numbers as computed

```
INPUTS
Band gap: 0.70 eV
Field: 2.00 MV/cm
Field in working unit: 0.200 V/nm
Halved field: 1.00 MV/cm
Halved field in working unit: 0.100 V/nm
Band-edge mass (rough): 0.04 free-electron masses
Heavy-hole mass (rough): 0.4 free-electron masses
Relative permittivity (rough): 14
n-side doping (rough): 1.0e+19 cm^-3
Body thickness: 10 nm
Source Fermi depth (rough): 0.10 eV
Gap slope (rough): -0.30 meV/K
Heating: 60 K
Doping gap narrowing (rough): 0.050 eV
MAIN RESULTS
Distance at full field: 3.50 nm
Distance at full field, converted: 35.0 angstrom
Distance at half field: 7.00 nm
Change on halving: +3.50 nm
Ratio of distances: 2.00
Linear estimate of change: +1.75 nm
TUNNELLING PROBABILITY
Exponent S at full field: 2.357
Exponent S at half field: 4.713
Probability at full field: 0.0947
Probability at half field: 0.00898
Probability reduction factor: 10.6
NON-UNIFORM FIELD
Field fall per distance: 0.1293 MV/cm per nm
Depletion width at full peak field: 15.47 nm
Total drop at full peak field: 1.547 V
Drop at half peak, same doping: 0.387 V
Junction path at full peak field: 4.02 nm
Increase over uniform field: 14.9 %
Quartered doping: 2.5e+18 cm^-3
Drop at half peak, quartered doping: 1.547 V
Path at half peak, quartered doping: 8.05 nm
Path from source Fermi depth: 4.21 nm
GAP SHIFTS AT FULL UNIFORM FIELD
Electron confinement energy: 0.0940 eV
Hole confinement energy: 0.0094 eV
Gap increase by confinement: 0.103 eV
Distance change by confinement: +0.52 nm
Gap change by heating: -0.018 eV
Distance change by heating: -0.09 nm
Distance change by doping narrowing: -0.25 nm
```
